# Plane-averaged model potential and lattice energy in an anisotropic orthorhombic cell: verification in Python

```python
"""Result under test: in an orthorhombic cell with a uniform dielectric tensor,
the periodic model potential averaged over full xy planes depends on eps_zz only,
whereas the lattice energy E_lat = E_per - E_iso depends on eps_xx, eps_yy, eps_zz.
CELL: side lengths (angstrom); EPS: diagonal dielectric components;
WIDTH: standard deviation of the unit Gaussian model charge (angstrom);
COULOMB: e^2/(4 pi eps0) in eV angstrom. The cell-averaged potential is zero.
Potentials are energies of a unit positive probe charge, in eV.
E_per: self-energy of the periodic charge; E_iso: of the isolated charge.
"""
import numpy as np
from scipy import constants, sparse
from scipy.optimize import minimize_scalar
from scipy.special import elliprf, erf

COULOMB = constants.e / (4 * np.pi * constants.epsilon_0) * 1e10
HARTREE = constants.physical_constants["Hartree energy in eV"][0]
CELL = np.array([10.0, 12.0, 15.0])
EPS = np.array([12.0, 8.0, 5.0])
HALVED = EPS * np.array([0.5, 1.0, 1.0])
WIDTH = 1.0
VOLUME = CELL.prod()
COARSE = (20, 24, 30)
FINE = (40, 48, 60)


# ---------- reciprocal-space sums and closed formulas ----------
def wave_vectors(cell, width):
    axes = []
    for length in cell:
        nmax = int(np.ceil(8.0 / width * length / (2 * np.pi)))
        axes.append(2 * np.pi * np.arange(-nmax, nmax + 1) / length)
    gx, gy, gz = axes
    return gx[:, None, None], gy[None, :, None], gz[None, None, :]


def dielectric_form(g, eps):
    form = eps[0] * g[0]**2 + eps[1] * g[1]**2 + eps[2] * g[2]**2
    form[tuple(n // 2 for n in form.shape)] = np.inf   # omit the zero vector
    return form


def periodic_energy(eps, cell=CELL, width=WIDTH):
    g = wave_vectors(cell, width)
    weight = np.exp(-width**2 * (g[0]**2 + g[1]**2 + g[2]**2))
    return (2 * np.pi * COULOMB / np.prod(cell)
            * np.sum(weight / dielectric_form(g, eps)))


def periodic_energy_slope(eps, axis):
    g = wave_vectors(CELL, WIDTH)
    weight = np.exp(-WIDTH**2 * (g[0]**2 + g[1]**2 + g[2]**2))
    return (-2 * np.pi * COULOMB / VOLUME
            * np.sum(weight * g[axis]**2 / dielectric_form(g, eps)**2))


def isolated_energy(eps, width=WIDTH):
    ex, ey, ez = eps
    return (COULOMB / (2 * np.sqrt(np.pi) * width)
            * elliprf(ey * ez, ez * ex, ex * ey))


def lattice_energy(eps, width=WIDTH):
    return periodic_energy(eps, width=width) - isolated_energy(eps, width)


def site_potential(eps, site):
    g = wave_vectors(CELL, WIDTH)
    weight = np.exp(-WIDTH**2 * (g[0]**2 + g[1]**2 + g[2]**2) / 2)
    phase = np.cos(g[0] * site[0] + g[1] * site[1] + g[2] * site[2])
    return (4 * np.pi * COULOMB / VOLUME
            * np.sum(weight * phase / dielectric_form(g, eps)))


def plane_average_formula(position, axis, eps, width=WIDTH):
    length = CELL[axis]
    s = (position + length / 2) % length - length / 2
    mean_distance = (s * erf(s / (np.sqrt(2) * width))
                     + width * np.sqrt(2 / np.pi)
                     * np.exp(-s**2 / (2 * width**2)))
    bracket = (1 / 12 + (s**2 + width**2) / (2 * length**2)
               - mean_distance / (2 * length))
    return 4 * np.pi * COULOMB * length**2 / (VOLUME * eps[axis]) * bracket


# ---------- independent real-space solution of the 3D Poisson equation ----------
def solve_poisson(eps, grid, eps_xz=0.0, ripple=0.0):
    """Conjugate gradients on a periodic flux-conserving difference grid.
    ripple modulates all components by 1 + ripple*cos(4 pi x/Lx)."""
    step = CELL / np.array(grid)
    shifts = [sparse.csr_matrix(np.roll(np.eye(n), 1, axis=1)) for n in grid]

    def embed(matrix, axis):
        parts = [sparse.identity(n, format="csr") for n in grid]
        parts[axis] = matrix
        return sparse.kron(sparse.kron(parts[0], parts[1]), parts[2]).tocsr()

    total = int(np.prod(grid))
    operator = sparse.csr_matrix((total, total))
    x = np.arange(grid[0]) * step[0]
    for axis in range(3):
        x_face = x + (step[0] / 2 if axis == 0 else 0.0)
        local = eps[axis] * (1 + ripple * np.cos(4 * np.pi * x_face / CELL[0]))
        weight = np.repeat(local, grid[1] * grid[2])
        forward = embed((shifts[axis] - sparse.identity(grid[axis]))
                        / step[axis], axis)
        operator = operator + forward.T @ sparse.diags(weight) @ forward
    if eps_xz != 0.0:
        central_x = embed((shifts[0] - shifts[0].T) / (2 * step[0]), 0)
        central_z = embed((shifts[2] - shifts[2].T) / (2 * step[2]), 2)
        operator = operator - 2 * eps_xz * (central_x @ central_z)
    operator = operator.tocsr()

    lines = []
    for axis in range(3):
        s = np.arange(grid[axis]) * step[axis]
        lines.append(sum(np.exp(-(s - m * CELL[axis])**2 / (2 * WIDTH**2))
                         for m in range(-1, 3)) / (np.sqrt(2 * np.pi) * WIDTH))
    density = np.einsum("i,j,k->ijk", *lines).ravel()
    source = 4 * np.pi * COULOMB * (density - density.mean())

    v = np.zeros(total)
    residual = source.copy()
    direction = residual.copy()
    norm2 = residual @ residual
    target = 1e-22 * norm2
    for _ in range(3000):
        image = operator @ direction
        alpha = norm2 / (direction @ image)
        v += alpha * direction
        residual -= alpha * image
        new_norm2 = residual @ residual
        if new_norm2 < target:
            break
        direction = residual + (new_norm2 / norm2) * direction
        norm2 = new_norm2
    else:
        raise RuntimeError("conjugate gradients did not converge")
    v -= v.mean()
    energy = 0.5 * np.sum(density * v) * step.prod()
    return v.reshape(grid), energy


def extrapolated_solution(eps):
    """Remove the leading step-squared error using two grids."""
    v_coarse, e_coarse = solve_poisson(eps, COARSE)
    v_fine, e_fine = solve_poisson(eps, FINE)
    v = (4 * v_fine[::2, ::2, ::2] - v_coarse) / 3
    return v, (4 * e_fine - e_coarse) / 3, v_coarse, e_coarse


v_true, e_true, v_true_coarse, e_true_coarse = extrapolated_solution(EPS)
v_half, e_half, v_half_coarse, _ = extrapolated_solution(HALVED)

# Plane averages of the 3D solution against the closed formula, all axes.
profile_error = 0.0
recovered_eps = []
for axis in range(3):
    others = tuple(a for a in range(3) if a != axis)
    n, spacing = COARSE[axis], CELL[axis] / COARSE[axis]
    positions = np.arange(n) * spacing
    for v, eps in ((v_true, EPS), (v_half, HALVED)):
        deviation = np.max(np.abs(v.mean(axis=others)
                                  - plane_average_formula(positions, axis, eps)))
        profile_error = max(profile_error, deviation)
    p = v_true.mean(axis=others)
    mid = n // 2
    curvature = (p[mid + 1] - 2 * p[mid] + p[mid - 1]) / spacing**2
    recovered_eps.append(4 * np.pi * COULOMB / (VOLUME * curvature))
assert profile_error < 1e-4          # remaining fourth-order grid error
assert np.allclose(recovered_eps, EPS, rtol=2e-3)

# The z profile ignores eps_xx and eps_yy but responds to eps_zz.
z_base = v_true_coarse.mean(axis=(0, 1))
z_change_xx = np.max(np.abs(v_half_coarse.mean(axis=(0, 1)) - z_base))
v_yy, _ = solve_poisson(EPS * np.array([1, 0.5, 1]), COARSE)
z_change_yy = np.max(np.abs(v_yy.mean(axis=(0, 1)) - z_base))
v_zz, _ = solve_poisson(EPS * np.array([1, 1, 0.5]), COARSE)
z_change_zz = np.max(np.abs(v_zz.mean(axis=(0, 1)) - z_base))
assert z_change_xx < 1e-7 and z_change_yy < 1e-7
assert z_change_zz > 0.05

# Periodic energies: reciprocal sum against real-space solution.
assert abs(periodic_energy(EPS) - e_true) < 3e-4
assert abs(periodic_energy(HALVED) - e_half) < 3e-4

# Isolated energy: angular quadrature, and the limit of ever larger cells.
cosines, weights = np.polynomial.legendre.leggauss(60)
angles = 2 * np.pi * np.arange(120) / 120
sin2 = 1 - cosines[:, None]**2
radial = (EPS[0] * sin2 * np.cos(angles)**2 + EPS[1] * sin2 * np.sin(angles)**2
          + EPS[2] * cosines[:, None]**2)
angular_mean = np.sum(weights[:, None] / radial) / (2 * len(angles))
assert abs(COULOMB * angular_mean / (2 * np.sqrt(np.pi) * WIDTH)
           - isolated_energy(EPS)) < 1e-9
scales = np.array([2.0, 3.0, 4.0])
large_cells = [periodic_energy(EPS, cell=s * CELL) for s in scales]
design = np.column_stack([np.ones(3), 1 / scales, 1 / scales**3])
e_iso_limit = np.linalg.solve(design, large_cells)[0]
assert abs(e_iso_limit - isolated_energy(EPS)) < 1e-4

# Sensitivities to each dielectric component.
log_slopes = []
for axis in range(3):
    d = np.zeros(3)
    d[axis] = 1e-3 * EPS[axis]
    numeric = (periodic_energy(EPS + d) - periodic_energy(EPS - d)) / (2 * d[axis])
    analytic = periodic_energy_slope(EPS, axis)
    assert analytic < 0 and abs(numeric / analytic - 1) < 1e-4
    log_slopes.append(EPS[axis] * (lattice_energy(EPS + d)
                                   - lattice_energy(EPS - d)) / (2 * d[axis]))
e_lat = lattice_energy(EPS)
assert abs(sum(log_slopes) + e_lat) < 1e-5

# Divergence for each vanishing component proves a non-constant E_lat.
for axis in range(3):
    tiny = EPS.copy()
    tiny[axis] = 1e-6
    n = np.arange(1, 60)
    g_line = 2 * np.pi * n / CELL[axis]
    coefficient = (4 * np.pi * COULOMB / VOLUME
                   * np.sum(np.exp(-g_line**2 * WIDTH**2) / g_line**2))
    assert abs(tiny[axis] * lattice_energy(tiny) / coefficient - 1) < 1e-3


def energy_of_log_xx(log_xx):
    return lattice_energy(np.array([np.exp(log_xx), EPS[1], EPS[2]]))


e_lat_large_xx = energy_of_log_xx(np.log(1e8))
assert e_lat < 0 < e_lat_large_xx
log_grid = np.linspace(np.log(0.05), np.log(1000), 81)
scan = np.array([energy_of_log_xx(t) for t in log_grid])
lowest = int(np.argmin(scan))
assert 0 < lowest < len(scan) - 1
minimum = minimize_scalar(energy_of_log_xx, method="bounded",
                          bounds=(log_grid[lowest - 1], log_grid[lowest + 1]),
                          options={"xatol": 1e-7})
stationary_xx = np.exp(minimum.x)

# A single site in the defect plane does feel eps_xx.
site = np.array([CELL[0] / 2, CELL[1] / 2, 0.0])
site_true, site_half = site_potential(EPS, site), site_potential(HALVED, site)
site_index = (COARSE[0] // 2, COARSE[1] // 2, 0)
assert abs(site_true - v_true[site_index]) < 2e-4
assert abs(site_half - v_half[site_index]) < 2e-4
assert abs(site_half - site_true) > 0.01

# Off-diagonal component: same z profile, different energy.
EPS_XZ = 2.0
v_tilt, e_tilt = solve_poisson(EPS, COARSE, eps_xz=EPS_XZ)
z_change_tilt = np.max(np.abs(v_tilt.mean(axis=(0, 1)) - z_base))
assert z_change_tilt < 1e-7 and abs(e_tilt - e_true_coarse) > 1e-4

# Lateral non-uniformity: the z profile now depends on eps_xx.
RIPPLE = 0.3
v_rip, e_rip = solve_poisson(EPS, COARSE, ripple=RIPPLE)
v_rip_half, _ = solve_poisson(HALVED, COARSE, ripple=RIPPLE)
z_rip = v_rip.mean(axis=(0, 1))
ripple_xx_effect = np.max(np.abs(v_rip_half.mean(axis=(0, 1)) - z_rip))
ripple_profile_effect = np.max(np.abs(z_rip - z_base))
assert ripple_xx_effect > 5e-4

# ---------- worked example ----------
e_lat_half = lattice_energy(HALVED)
assert abs(e_lat_half - e_lat) > 1e-3
far_z = plane_average_formula(CELL[2] / 2, 2, EPS)
prefactor = 4 * np.pi * COULOMB * CELL[2] / (CELL[0] * CELL[1] * EPS[2])
BROAD = 1.5
print("Cell sides x, y, z (angstrom):", *CELL)
print("Volume (angstrom^3):", VOLUME)
print("eps_xx, eps_yy, eps_zz:", *EPS)
print("Model charge (e): 1; Gaussian width (angstrom):", WIDTH)
print(f"Coulomb constant (eV angstrom): {COULOMB:.5f}")
print(f"Prefactor of z profile (eV): {prefactor:.5f}")
print(f"z profile at defect plane (eV): {plane_average_formula(0.0, 2, EPS):.5f}")
print(f"z profile at z = Lz/4 (eV): {plane_average_formula(CELL[2]/4, 2, EPS):.5f}")
print(f"z profile at far plane (eV): {far_z:.5f}")
print(f"Largest profile error, formula vs 3D grid (eV): {profile_error:.1e}")
print("eps from far curvatures x, y, z:", *[f"{e:.3f}" for e in recovered_eps])
print(f"Max z-profile change, eps_xx halved (eV): {z_change_xx:.1e}")
print(f"Max z-profile change, eps_yy halved (eV): {z_change_yy:.1e}")
print(f"Max z-profile change, eps_zz halved, coarse grid (eV): {z_change_zz:.4f}")
print(f"E_per, reciprocal sum (eV): {periodic_energy(EPS):.5f}")
print(f"E_per, 3D grid (eV): {e_true:.5f}")
print(f"E_iso, Carlson formula (eV): {isolated_energy(EPS):.5f}")
print(f"E_iso, large-cell limit (eV): {e_iso_limit:.5f}")
print(f"E_lat (eV): {e_lat:.5f}")
print(f"E_lat (hartree): {e_lat / HARTREE:.6f}")
for name, slope in zip(("xx", "yy", "zz"), log_slopes):
    print(f"eps_{name} * dE_lat/deps_{name} (eV): {slope:.5f}")
print(f"Halved eps_xx: {HALVED[0]}")
print(f"E_per with eps_xx halved (eV): {periodic_energy(HALVED):.5f}")
print(f"E_iso with eps_xx halved (eV): {isolated_energy(HALVED):.5f}")
print(f"E_lat with eps_xx halved (eV): {e_lat_half:.5f}")
print(f"Change of E_lat, eps_xx halved (eV): {e_lat_half - e_lat:.5f}")
for label, position in (("defect", 0.0), ("far", CELL[0] / 2)):
    a = plane_average_formula(position, 0, EPS)
    b = plane_average_formula(position, 0, HALVED)
    print(f"x profile at {label} plane, original, halved (eV): {a:.5f} {b:.5f}")
print(f"Site (Lx/2,Ly/2,0), original, halved (eV): {site_true:.4f} {site_half:.4f}")
print(f"eps_xx at which E_lat is stationary: {stationary_xx:.3f}")
print(f"E_lat at that eps_xx (eV): {minimum.fun:.5f}")
print(f"E_lat at eps_xx = 1e8 (eV): {e_lat_large_xx:.4f}")
print("Broader charge width (angstrom):", BROAD)
print(f"E_lat change, broader charge (eV): {lattice_energy(EPS, BROAD)-e_lat:.5f}")
far_broad = plane_average_formula(CELL[2] / 2, 2, EPS, BROAD)
print(f"Far z-plane change, broader charge (eV): {far_broad - far_z:.5f}")
print("Off-diagonal eps_xz:", EPS_XZ)
print(f"Max z-profile change from eps_xz (eV): {z_change_tilt:.1e}")
print(f"E_per change from eps_xz, coarse grid (eV): {e_tilt - e_true_coarse:.4f}")
print("Relative lateral dielectric ripple, charge on a maximum:", RIPPLE)
print(f"Ripple period along x (angstrom): {CELL[0] / 2}")
print(f"Max z-profile change from ripple (eV): {ripple_profile_effect:.4f}")
print(f"E_per change from ripple, coarse grid (eV): {e_rip - e_true_coarse:.4f}")
print(f"With ripple, z-profile change, eps_xx halved (eV): {ripple_xx_effect:.4f}")
print("PASS")
```

It prints:

```
Cell sides x, y, z (angstrom): 10.0 12.0 15.0
Volume (angstrom^3): 1800.0
eps_xx, eps_yy, eps_zz: 12.0 8.0 5.0
Model charge (e): 1; Gaussian width (angstrom): 1.0
Coulomb constant (eV angstrom): 14.39965
Prefactor of z profile (eV): 4.52378
z profile at defect plane (eV): 0.26672
z profile at z = Lz/4 (eV): -0.03708
z profile at far plane (eV): -0.17844
Largest profile error, formula vs 3D grid (eV): 8.1e-06
eps from far curvatures x, y, z: 12.001 8.000 5.000
Max z-profile change, eps_xx halved (eV): 9.6e-14
Max z-profile change, eps_yy halved (eV): 2.1e-13
Max z-profile change, eps_zz halved, coarse grid (eV): 0.2688
E_per, reciprocal sum (eV): 0.34563
E_per, 3D grid (eV): 0.34562
E_iso, Carlson formula (eV): 0.51223
E_iso, large-cell limit (eV): 0.51223
E_lat (eV): -0.16660
E_lat (hartree): -0.006122
eps_xx * dE_lat/deps_xx (eV): 0.10394
eps_yy * dE_lat/deps_yy (eV): 0.06443
eps_zz * dE_lat/deps_zz (eV): -0.00177
Halved eps_xx: 6.0
E_per with eps_xx halved (eV): 0.41133
E_iso with eps_xx halved (eV): 0.65121
E_lat with eps_xx halved (eV): -0.23988
Change of E_lat, eps_xx halved (eV): -0.07328
x profile at defect plane, original, halved (eV): 0.04058 0.08116
x profile at far plane, original, halved (eV): -0.03072 -0.06143
Site (Lx/2,Ly/2,0), original, halved (eV): 0.0514 0.0200
eps_xx at which E_lat is stationary: 0.844
E_lat at that eps_xx (eV): -0.39534
E_lat at eps_xx = 1e8 (eV): 0.2221
Broader charge width (angstrom): 1.5
E_lat change, broader charge (eV): 0.00319
Far z-plane change, broader charge (eV): 0.01257
Off-diagonal eps_xz: 2.0
Max z-profile change from eps_xz (eV): 3.7e-14
E_per change from eps_xz, coarse grid (eV): 0.0026
Relative lateral dielectric ripple, charge on a maximum: 0.3
Ripple period along x (angstrom): 5.0
Max z-profile change from ripple (eV): 0.0020
E_per change from ripple, coarse grid (eV): -0.0013
With ripple, z-profile change, eps_xx halved (eV): 0.0015
PASS
```
